# Singlet oxygen from one doubly occupied real pi-star orbital: a numerical check

```python
"""
Result under test: in O2 the determinant with one REAL pi-star orbital doubly
occupied is half singlet-delta, half singlet-sigma-plus. With fixed orbitals
its energy is the mean of those two energies.

Symbols: x, y = real degenerate pi-star orbitals; J_ab = (aa|bb);
K = (xy|xy); d = one-electron splitting of y above x;
Lz = electronic angular momentum about the molecular axis.
Orbitals: triplet ROHF unless stated. Total energies are held in hartree;
printed energies carry their units.
"""
from math import comb
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, mcscf, fci

EV = physical_constants["Hartree energy in eV"][0]
KB = physical_constants["Boltzmann constant in eV/K"][0]


def triplet_oxygen(bond_nm, basis):
    half = 5.0 * bond_nm  # half the bond length in angstrom
    mol = gto.M(atom=[["O", (0, 0, -half)], ["O", (0, 0, half)]],
                basis=basis, spin=2, verbose=0)
    mf = scf.ROHF(mol)
    mf.conv_tol = 1e-11
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    return mol, mf


def exchange_integral(mol, mf):
    a, b = mf.mo_coeff[:, mf.mo_occ == 1].T
    exchange = scf.hf.get_jk(mol, np.outer(a, a))[1]
    return b @ exchange @ b


def ci_matrix(h1, h2, norb, nelec):
    """Hamiltonian matrix from its action on every determinant."""
    shape = (comb(norb, nelec[0]), comb(norb, nelec[1]))
    size = shape[0] * shape[1]
    op = fci.direct_spin1.absorb_h1e(h1, h2, norb, nelec, 0.5)
    matrix = np.zeros((size, size))
    for k in range(size):
        unit = np.zeros(size)
        unit[k] = 1.0
        matrix[:, k] = fci.direct_spin1.contract_2e(
            op, unit.reshape(shape), norb, nelec).ravel()
    return 0.5 * (matrix + matrix.T)


bond = 0.121
basis = "cc-pVDZ"
mol, mf = triplet_oxygen(bond, basis)
n = mol.nao
S = mf.get_ovlp()
h = mf.get_hcore()
eri = mol.intor("int2e", aosym="s1").reshape(n, n, n, n)
eri_j = eri.reshape(n * n, n * n)
eri_k = eri.transpose(0, 3, 1, 2).reshape(n * n, n * n).copy()

core = mf.mo_coeff[:, mf.mo_occ == 2]
pair = mf.mo_coeff[:, mf.mo_occ == 1]
virtual = mf.mo_coeff[:, mf.mo_occ == 0]
x, y = pair.T
ordered = np.hstack([core, pair, virtual])
D_core = core @ core.T


def coulomb(D):
    return (eri_j @ D.ravel()).reshape(n, n)


def exchange(D):
    return (eri_k @ D.ravel()).reshape(n, n)


def projector(orbital):
    return np.outer(orbital, orbital.conj())


def energy(Da, Db):
    """Energy expectation value of one determinant."""
    D = Da + Db
    value = np.trace(h @ D) + 0.5 * np.trace(coulomb(D) @ D)
    value -= 0.5 * np.trace(exchange(Da) @ Da)
    value -= 0.5 * np.trace(exchange(Db) @ Db)
    return float(np.real(value)) + mol.energy_nuc()


def closed(orbital):
    D = D_core + projector(orbital)
    return energy(D, D)


def integral(a, b, c, d):
    return float(np.einsum("pqrs,p,q,r,s->", eri, a, b, c, d,
                           optimize=True))


# Determinant energies from density matrices
E_real = closed(x)
circular = (x + 1j * y) / np.sqrt(2)
E_circ = closed(circular)
E_open = energy(D_core + projector(x), D_core + projector(y))
E_trip = energy(D_core + projector(x) + projector(y), D_core)
assert abs(E_trip - mf.e_tot) < 1e-7

# Integrals and the relation imposed by axial symmetry
Jxx = integral(x, x, x, x)
Jxy = integral(x, x, y, y)
K = integral(x, y, x, y)
assert abs(Jxx - Jxy - 2 * K) < 1e-6
assert abs(K - exchange_integral(mol, mf)) < 1e-8

# Diagonalization in the pi-star-squared configuration
small = mcscf.CASCI(mf, 2, 2)
h1, e_core = small.get_h1eff(ordered)
h2 = small.get_h2eff(ordered)
H = ci_matrix(h1, h2, 2, (1, 1)) + e_core * np.eye(4)
levels, vectors = np.linalg.eigh(H)
E_delta, E_sigma = levels[1], levels[3]
weights = vectors[0] ** 2  # first determinant: x doubly occupied
w_trip, w_delta, w_sigma = weights[0], weights[1] + weights[2], weights[3]
assert abs(levels[0] - E_trip) < 1e-6
assert abs(levels[2] - levels[1]) < 1e-6
assert abs(E_real - (E_delta + E_sigma) / 2) < 1e-6
assert w_trip < 1e-8
assert abs(w_delta - 0.5) < 1e-5 and abs(w_sigma - 0.5) < 1e-5
assert abs(H[0, 3] - K) < 1e-7
for multiple, level in ((2, E_delta), (3, E_real), (4, E_sigma)):
    assert abs(level - E_trip - multiple * K) < 1e-6

# Complex orbital and open-shell determinant as two routes to delta
assert abs(E_circ - E_delta) < 1e-6
assert abs(2 * E_open - E_trip - E_delta) < 1e-6
for angle in (0.3, 0.7, 1.1):
    turned = np.cos(angle) * x + np.sin(angle) * y
    elliptic = np.cos(angle) * x + 1j * np.sin(angle) * y
    assert abs(closed(turned) - E_real) < 1e-6
    predicted = E_real - K * np.sin(2 * angle) ** 2
    assert abs(closed(elliptic) - predicted) < 1e-6

# Angular momentum of the complete determinants
A = -1j * mol.intor("int1e_cg_irxp", comp=3)[2]
S_inv = np.linalg.inv(S)


def lz_moments(D):
    mean = 2 * np.trace(A @ D).real
    variance = 2 * np.trace(A @ (S_inv - D) @ A @ D).real
    return mean, mean ** 2 + variance


lz_real, lz2_real = lz_moments(D_core + projector(x))
lz_circ, lz2_circ = lz_moments(D_core + projector(circular))
assert abs(lz_real) < 1e-6 and abs(lz2_real - 2) < 1e-5
assert abs(abs(lz_circ) - 2) < 1e-5 and abs(lz2_circ - 4) < 1e-5


def relax(D):
    """Damped closed-shell self-consistency; D holds one spin."""
    for _ in range(500):
        F = h + 2 * coulomb(D) - exchange(D)
        F = 0.5 * (F + F.conj().T)
        C = eigh(F, S)[1][:, :8]
        new = C @ C.conj().T
        if np.linalg.norm(new - D) < 1e-7:
            return new
        D = 0.5 * (D + new)
    raise RuntimeError("closed-shell relaxation did not converge")


D_real = relax(D_core + projector(x))
D_circ = relax(D_core + projector(circular))
E_real_rel = energy(D_real, D_real)
E_circ_rel = energy(D_circ, D_circ)
lz2_real_rel = lz_moments(D_real)[1]
lz2_circ_rel = lz_moments(D_circ)[1]
assert E_real_rel < E_real and E_circ_rel < E_circ
assert E_circ_rel < E_real_rel
assert abs(lz2_circ_rel - 4) < 1e-3
error_rel = (E_real_rel - E_circ_rel) * EV

# Degeneracy lifted by a one-electron field
field_rows = []
for d_ev in (0.5, 1.0, 2.0, 4.0):
    d = d_ev / EV
    Hd = ci_matrix(h1 + np.diag([-d / 2, d / 2]), h2, 2, (1, 1))
    Hd += e_core * np.eye(4)
    val, vec = np.linalg.eigh(Hd)
    k = int(np.argmax(vec[0] ** 2))
    root = np.hypot(d, K)
    assert abs(val[k] - (E_real - root)) < 1e-6
    assert abs(vec[0, k] ** 2 - 0.5 * (1 + d / root)) < 1e-5
    assert abs(Hd[0, 0] - val[k] - (root - d)) < 1e-6
    field_rows.append((d_ev, vec[0, k] ** 2, (Hd[0, 0] - val[k]) * EV))
d_cross = np.sqrt(8) * K
Hd = ci_matrix(h1 + np.diag([-d_cross / 2, d_cross / 2]), h2, 2, (1, 1))
crossing = np.linalg.eigvalsh(Hd)
assert abs(crossing[1] - crossing[0]) < 1e-6

# Static correlation in the full valence space
cas = mcscf.CASSCF(mf, 8, 12)
cas.conv_tol = 1e-9
cas.kernel(ordered)
assert cas.converged
valence = mcscf.CASCI(mf, 8, 12)
v1, v_core = valence.get_h1eff(cas.mo_coeff)
v2 = valence.get_h2eff(cas.mo_coeff)
v_levels = np.linalg.eigvalsh(ci_matrix(v1, v2, 8, (6, 6))) + v_core
assert abs(v_levels[0] - cas.e_tot) < 1e-6
assert abs(v_levels[2] - v_levels[1]) * EV < 1e-3
gap_delta = (v_levels[1] - v_levels[0]) * EV
gap_sigma = (v_levels[3] - v_levels[0]) * EV

# Sensitivity to bond length and basis
bond_long = 0.123
K_long = exchange_integral(*triplet_oxygen(bond_long, basis)) * EV
big_basis = "cc-pVTZ"
K_big = exchange_integral(*triplet_oxygen(bond, big_basis)) * EV

T = 1300.0
kT = KB * T


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"O2, fixed triplet ROHF orbitals, basis {basis}")
show("Bond length", bond, "nm", 3)
show("Triplet ROHF total energy", E_trip, "hartree", 6)
show("J_xx", Jxx * EV, "eV")
show("J_xy", Jxy * EV, "eV")
show("K", K * EV, "eV")
show("K", K, "hartree", 6)
print("Fixed-orbital energies above the triplet:")
show("  open-shell determinant x-up y-down", (E_open - E_trip) * EV, "eV")
show("  singlet-delta from CI", (E_delta - E_trip) * EV, "eV")
show("  complex-orbital determinant", (E_circ - E_trip) * EV, "eV")
show("  real closed-shell determinant", (E_real - E_trip) * EV, "eV")
show("  singlet-sigma-plus from CI", (E_sigma - E_trip) * EV, "eV")
show("  mean of delta and sigma-plus",
     ((E_delta + E_sigma) / 2 - E_trip) * EV, "eV")
show("Weight of delta in real determinant", w_delta)
show("Weight of sigma-plus in real determinant", w_sigma)
show("Mean Lz^2, real determinant", lz2_real, "hbar^2")
show("Mean Lz^2, complex determinant", lz2_circ, "hbar^2")
print("After orbital relaxation, above the ROHF triplet:")
show("  real determinant", (E_real_rel - E_trip) * EV, "eV")
show("  complex determinant", (E_circ_rel - E_trip) * EV, "eV")
show("  real minus complex", error_rel, "eV")
show("  lowering of real determinant", (E_real - E_real_rel) * EV, "eV")
show("  lowering of complex determinant", (E_circ - E_circ_rel) * EV, "eV")
show("  mean Lz^2, real determinant", lz2_real_rel, "hbar^2")
print("Full valence CI (12 electrons, 8 orbitals), triplet CASSCF orbitals:")
show("  delta above triplet", gap_delta, "eV")
show("  sigma-plus above triplet", gap_sigma, "eV")
show("  mean of the two", (gap_delta + gap_sigma) / 2, "eV")
show("  half their separation", (gap_sigma - gap_delta) / 2, "eV")
show(f"K at bond length {bond_long:.3f} nm", K_long, "eV")
show(f"K in basis {big_basis} at {bond:.3f} nm", K_big, "eV")
print("Splitting d (eV), weight of x-squared, determinant error (eV):")
for row in field_rows:
    print(f"  {row[0]:.1f}, {row[1]:.4f}, {row[2]:.4f}")
show("Singlet-triplet crossing d, two-orbital model", d_cross * EV, "eV")
show("Temperature", T, "K", 0)
show("Thermal energy kT", kT, "eV")
print(f"Population error factor, fixed orbitals: {np.exp(K * EV / kT):.3g}")
print(f"Population error factor, relaxed: {np.exp(error_rel / kT):.3g}")
print("all assertions hold")
```

Printed output:

```
O2, fixed triplet ROHF orbitals, basis cc-pVDZ
Bond length: 0.121 nm
Triplet ROHF total energy: -149.607588 hartree
J_xx: 16.8347 eV
J_xy: 15.5416 eV
K: 0.6465 eV
K: 0.023760 hartree
Fixed-orbital energies above the triplet:
  open-shell determinant x-up y-down: 0.6465 eV
  singlet-delta from CI: 1.2931 eV
  complex-orbital determinant: 1.2931 eV
  real closed-shell determinant: 1.9396 eV
  singlet-sigma-plus from CI: 2.5861 eV
  mean of delta and sigma-plus: 1.9396 eV
Weight of delta in real determinant: 0.5000
Weight of sigma-plus in real determinant: 0.5000
Mean Lz^2, real determinant: 2.0000 hbar^2
Mean Lz^2, complex determinant: 4.0000 hbar^2
After orbital relaxation, above the ROHF triplet:
  real determinant: 1.7721 eV
  complex determinant: 1.1014 eV
  real minus complex: 0.6707 eV
  lowering of real determinant: 0.1675 eV
  lowering of complex determinant: 0.1917 eV
  mean Lz^2, real determinant: 2.0149 hbar^2
Full valence CI (12 electrons, 8 orbitals), triplet CASSCF orbitals:
  delta above triplet: 0.9699 eV
  sigma-plus above triplet: 1.5052 eV
  mean of the two: 1.2375 eV
  half their separation: 0.2676 eV
K at bond length 0.123 nm: 0.6453 eV
K in basis cc-pVTZ at 0.121 nm: 0.6470 eV
Splitting d (eV), weight of x-squared, determinant error (eV):
  0.5, 0.8059, 0.3173
  1.0, 0.9199, 0.1908
  2.0, 0.9758, 0.1019
  4.0, 0.9936, 0.0519
Singlet-triplet crossing d, two-orbital model: 1.8287 eV
Temperature: 1300 K
Thermal energy kT: 0.1120 eV
Population error factor, fixed orbitals: 321
Population error factor, relaxed: 398
all assertions hold
```
